**Stream-function test of alternating polar vortices**

The program tests why neighbouring vortices in a ferroelectric film alternate, using P_x = ∂ψ/∂z and P_z = −∂ψ/∂x with ψ = 0 on both faces. Here d is the thickness, q = π/d, k the lateral wave number, K² = k² + q², g the gradient coefficient and Δ = α_x − α_z the anisotropy. It asserts that the softest single wave has K² = q√(Δ/g), by comparing the formula with a search on energies computed from finite differences of ψ. It also asserts the alternating circulations from line integrals, the change from vortex to antivortex when a mean value is added to the wave, the cost of a smoothed wall, and the depolarization energy from a numerical Poisson solution. For the 6 nm example the softest wave has a vortex spacing of 4.86 nm and, at its saturated amplitude, circulations of ±8.97 nC/m. The spacing of lowest energy is somewhat larger, because the quartic term also depends on k. The alternating wave has −16.80 MJ/m³, against −9.63 MJ/m³ for the best row of vortices turning alike found in the family (b + cos kx) sin qz and −13.02 MJ/m³ for uniform in-plane polarization. Minimization of the energy over charge-free fields with no net P_x, at fixed cell length, again gives alternating signs in the lowest states found, with and without an axial component.

## Verification by program

```python
"""Why neighbouring polar vortices alternate: test of the stream-function account.
P_x = d(psi)/dz, P_z = -d(psi)/dx in a film 0<z<d with psi=0 on both faces.
Energy density: (ax Px^2 + az Pz^2 + g |grad P|^2)/2 + beta P^4/4.
Result under test: the softest charge-free mode is sin(kx) sin(qz), q=pi/d,
k^2+q^2 = q sqrt((ax-az)/g); its cells alternate in circulation, and its
energy is below that of the rows (b + cos kx) sin qz whose vortices all turn alike.
Lengths are in nm, P in C/m^2, psi in nm C/m^2 = nC/m, energies in J/m^3.
"""
import numpy as np
from scipy.constants import epsilon_0, k as k_boltzmann, e as e_charge
from scipy.optimize import minimize, minimize_scalar

d = 6.0                      # film thickness, nm
ax, az = -2.5e8, -6.0e8      # J m/C^2
g_si = 2.0e-10               # J m^3/C^2
g = g_si * 1e18              # J m nm^2/C^2
beta = 1.2e9                 # J m^5/C^4
eps_b = 10.0                 # background relative permittivity
cell = 0.4                   # rough lattice step, nm
temperature = 300.0          # K
delta = ax - az
q = np.pi / d


def polarization(psi, x, z, h=2e-3):
    px = (psi(x, z + h) - psi(x, z - h)) / (2 * h)
    pz = -(psi(x + h, z) - psi(x - h, z)) / (2 * h)
    return px, pz


def measure(psi, period, thickness, h=2e-3, n=48):
    """Quadratic energy per <P^2>/2, kurtosis and <P^2>, from psi by differences."""
    x = ((np.arange(n) + 0.5) * period / n)[:, None]
    z = ((np.arange(n) + 0.5) * thickness / n)[None, :]
    px, pz = polarization(psi, x, z, h)
    mid = psi(x, z)
    pxx = (psi(x + h, z) - 2 * mid + psi(x - h, z)) / h**2
    pzz = (psi(x, z + h) - 2 * mid + psi(x, z - h)) / h**2
    pxz = (psi(x + h, z + h) - psi(x + h, z - h)
           - psi(x - h, z + h) + psi(x - h, z - h)) / (4 * h**2)
    p2 = np.mean(px**2 + pz**2)
    quad = np.mean(ax * px**2 + az * pz**2 + g * (pxx**2 + pzz**2 + 2 * pxz**2))
    return quad / p2, np.mean((px**2 + pz**2)**2) / p2**2, p2


def wave(k, qz):
    return lambda x, z: np.sin(k * x) * np.sin(qz * z)


def biased_row(k, b):
    return lambda x, z: (b + np.cos(k * x)) * np.sin(q * z)


def mode_energy(k, qz=q):
    k2 = k**2 + qz**2
    return az + delta * qz**2 / k2 + g * k2


# Softest mode: formula against a search on energies measured from the field
K2 = q * np.sqrt(delta / g)
k = np.sqrt(K2 - q**2)
spacing = np.pi / k
lam = az + 2 * q * np.sqrt(delta * g)
search = minimize_scalar(lambda s: measure(wave(s, q), 2 * np.pi / s, d)[0] / 1e8,
                         bounds=(0.1, 3.0), method="bounded",
                         options={"xatol": 1e-7})
assert abs(search.x / k - 1) < 1e-3
assert abs(search.fun * 1e8 / lam - 1) < 1e-4
for trial in (0.3, 0.9, 1.7):
    found = measure(wave(trial, q), 2 * np.pi / trial, d)[0]
    assert abs(found - mode_energy(trial)) < 1e-4 * abs(az)
second = minimize_scalar(lambda s: measure(wave(s, 2*q), 2*np.pi/s, d)[0] / 1e8,
                         bounds=(0.05, 3.0), method="bounded")
assert second.fun * 1e8 > lam

# Thickness above which the softest mode is modulated, and above which the
# unpolarized film is unstable to it
d_mod = np.pi * np.sqrt(g / delta)
d_soft = 2 * np.pi * np.sqrt(delta * g) / abs(az)
for factor, modulated in ((0.9, False), (1.1, True)):
    dd = factor * d_mod
    small = measure(wave(0.2, np.pi / dd), 2 * np.pi / 0.2, dd)[0]
    flat = measure(lambda x, z: np.sin(np.pi * z / dd) + 0 * x, 1.0, dd)[0]
    assert (small < flat) == modulated
for factor, unstable in ((0.97, False), (1.03, True)):
    dd = factor * d_soft
    best = minimize_scalar(
        lambda s: measure(wave(s, np.pi/dd), 2*np.pi/s, dd)[0] / 1e8,
        bounds=(0.05, 3.0), method="bounded").fun
    assert (best < 0) == unstable

# Saturated amplitude
kurt = (9 * (k**4 + q**4) + 2 * k**2 * q**2) / (4 * K2**2)
psi0 = np.sqrt(-4 * lam / (beta * kurt * K2))
energy_alt = -lam**2 / (4 * beta * kurt)
lam_num, kurt_num, p2_num = measure(wave(k, q), 2 * np.pi / k, d)
amp = minimize_scalar(lambda a: (0.5 * lam_num * p2_num * a**2
                      + 0.25 * beta * kurt_num * (p2_num * a**2)**2) / 1e7,
                      bounds=(0.01, 5.0), method="bounded",
                      options={"xatol": 1e-8})
assert abs(kurt_num / kurt - 1) < 1e-4
assert abs(amp.x / psi0 - 1) < 1e-3
assert abs(amp.fun * 1e7 / energy_alt - 1) < 1e-3


# Circulation round four neighbouring cells, counterclockwise on the page
def cell_circulation(index, n=2000):
    def field(x, z):
        return polarization(lambda u, v: psi0 * wave(k, q)(u, v), x, z)
    t = (np.arange(n) + 0.5) / n
    x0, x1 = index * spacing, (index + 1) * spacing
    xs, zs = x0 + spacing * t, d * t
    return (np.mean(field(xs, 0 * t)[0] - field(xs, d + 0 * t)[0]) * spacing
            + np.mean(field(x1 + 0 * t, zs)[1] - field(x0 + 0 * t, zs)[1]) * d)


circulations = [cell_circulation(i) for i in range(4)]
gamma = 4 * psi0 * K2 / (k * q)
for i, value in enumerate(circulations):
    assert abs(value - (-1)**i * gamma) < 1e-4 * gamma


# Nature of the point between two maxima when a mean value b is added
def winding_and_turn(psi, x0, z0, radius=0.05):
    t = np.linspace(0, 2 * np.pi, 401)
    px, pz = polarization(psi, x0 + radius * np.cos(t), z0 + radius * np.sin(t))
    angle = np.unwrap(np.arctan2(pz, px))
    turn = np.mean((-px * np.sin(t) + pz * np.cos(t))[:-1])
    return int(round((angle[-1] - angle[0]) / (2 * np.pi))), turn


windings = {}
for b in (0.5, 1.5):
    w_max, turn_max = winding_and_turn(biased_row(k, b), 0.0, d / 2)
    w_mid, turn_mid = winding_and_turn(biased_row(k, b), spacing, d / 2)
    windings[b] = w_mid
    assert w_max == 1 and turn_max > 0
    if b < 1:
        assert w_mid == 1 and turn_mid < 0
    else:
        assert w_mid == -1

# Copying one cell gives |sin u|; its smoothed kink costs 3 pi/(8 width)
kink = {}
for width in (0.01, 0.005):
    u = (np.arange(200000) + 0.5) * np.pi / 200000 - np.pi / 2
    f = np.sqrt(np.sin(u)**2 + width**2)
    curvature = np.cos(2 * u) / f - (np.sin(u) * np.cos(u))**2 / f**3
    kink[width] = np.mean(curvature**2) * np.pi
    assert abs(kink[width] * 8 * width / (3 * np.pi) - 1) < 0.05

# Energy of rows in which all vortices turn alike
lam_flat = ax + g * q**2
for b in (1.0, 1.5, 2.5):
    mixed = (2*b**2*q**2*lam_flat + K2*mode_energy(k)) / (2*b**2*q**2 + K2)
    found = measure(biased_row(k, b), 2 * np.pi / k, d)[0]
    assert abs(found - mixed) < 1e-4 * abs(az)


def saturated(kk, b):
    lam_b, kurt_b, _ = measure(biased_row(kk, b), 2 * np.pi / kk, d)
    return -min(lam_b, 0.0)**2 / (4 * beta * kurt_b)


best_co = (0.0, 0.0, 0.0)
for b in (1.0, 1.1, 1.25, 1.5, 2.0, 3.0):
    ks = np.linspace(0.2, 2.5, 47)
    values = [saturated(s, b) for s in ks]
    j = int(np.argmin(values))
    best_co = min(best_co, (values[j], b, ks[j]))
energy_co, b_co, k_co = best_co
energy_uniform = -ax**2 / (4 * beta)
assert energy_alt < energy_co and energy_alt < energy_uniform

# Depolarization cost of P_z stripes without the closing P_x: Poisson equation
eps = epsilon_0 * eps_b
n = 400
step = d / n
zc = (np.arange(n) + 0.5) * step
lap = (np.diag(-2 * np.ones(n)) + np.diag(np.ones(n - 1), 1)
       + np.diag(np.ones(n - 1), -1))
lap[0, 0] = lap[-1, -1] = -1
div_p = q * np.cos(q * zc)
phi = np.linalg.solve(lap / step**2 - k**2 * np.eye(n), div_p / eps)
field_energy = 0.25 * np.mean(-div_p * phi)
stripe_stiffness = q**2 / (eps * K2)
assert abs(field_energy / (stripe_stiffness / 8) - 1) < 1e-3

# Residual longitudinal part when divergence is allowed at its electrostatic price
unit_q = np.array([k, q]) / np.sqrt(K2)
matrix = np.diag([ax + g * K2, az + g * K2]) + np.outer(unit_q, unit_q) / eps
soft = np.linalg.eigh(matrix)[1][:, 0]
longitudinal = abs(soft @ unit_q)
assert abs(longitudinal / (delta * k * q / K2 * eps) - 1) < 0.05

# Nonlinear minimization over charge-free fields without net P_x, in a cell of
# fixed length (four vortices of the softest wave); random starts, P_y optional
length = 4 * spacing
nx, nz = 40, 16
X, Z = np.meshgrid((np.arange(nx) + 0.5) * length / nx,
                   (np.arange(nz) + 0.5) * d / nz, indexing="ij")
X, Z = X.ravel(), Z.ravel()
zero = np.zeros_like(X)
col_x, col_y, col_z, col_grad, plane_modes = [], [], [], [], []
waves = [(m, s) for m in range(9) for s in (0.0, -np.pi / 2) if m or s == 0.0]
for nz_mode in (1, 2, 3):
    for m, shift in waves:
        km, qn = 2 * np.pi * m / length, nz_mode * q
        norm = np.hypot(km, qn)
        c, s = np.cos(km * X + shift), np.sin(km * X + shift)
        sz, cz = np.sin(qn * Z), np.cos(qn * Z)
        col_x.append(c * qn * cz / norm)
        col_y.append(zero)
        col_z.append(km * s * sz / norm)
        col_grad.append(np.concatenate([-km*qn*s*cz, -qn**2*c*sz,
                                        km**2*c*sz, km*qn*s*cz, zero, zero]) / norm)
        plane_modes.append((km, shift, qn, norm))
n_plane = len(plane_modes)
for ny_mode in (0, 1, 2, 3):
    for m, shift in waves:
        km, qn = 2 * np.pi * m / length, ny_mode * q
        c, s = np.cos(km * X + shift), np.sin(km * X + shift)
        col_x.append(zero)
        col_y.append(c * np.cos(qn * Z))
        col_z.append(zero)
        col_grad.append(np.concatenate([zero, zero, zero, zero,
                        -km * s * np.cos(qn * Z), -qn * c * np.sin(qn * Z)]))
MX, MY, MZ, MG = (np.array(a).T for a in (col_x, col_y, col_z, col_grad))
points = X.size
scale = 1e8
H = (ax * (MX.T @ MX + MY.T @ MY) + az * MZ.T @ MZ + g * MG.T @ MG) / points / scale


def total_energy(c):
    px, py, pz = MX @ c, MY @ c, MZ @ c
    p2 = px**2 + py**2 + pz**2
    hc = H @ c
    value = 0.5 * c @ hc + 0.25 * beta / scale * np.mean(p2**2)
    slope = hc + beta / scale / points * (MX.T @ (p2 * px) + MY.T @ (p2 * py)
                                          + MZ.T @ (p2 * pz))
    return value, slope


def relax(start):
    return minimize(total_energy, start, jac=True, method="L-BFGS-B",
                    options={"maxiter": 1500, "ftol": 1e-13, "gtol": 1e-8})


def midline_signs(c):
    x = np.arange(600) * length / 600
    psi = sum(a * np.cos(km * x + sh) * np.sin(qn * d / 2) / norm
              for a, (km, sh, qn, norm) in zip(c[:n_plane], plane_modes))
    rise = np.sign(np.roll(psi, -1) - psi)
    return np.sign(psi[rise != np.roll(rise, 1)]).astype(int)


rng = np.random.default_rng(7)
plane_runs, axial_runs = [], []
for _ in range(8):
    start = 0.05 * rng.standard_normal(MX.shape[1])
    axial_runs.append(relax(start))
    start = start.copy()
    start[n_plane:] = 0.0
    plane_runs.append(relax(start))
plane = min(plane_runs, key=lambda r: r.fun)
seed = plane.x + 0.01 * rng.standard_normal(plane.x.size)
axial_runs.append(relax(seed))
axial = min(axial_runs, key=lambda r: r.fun)
signs_plane, signs_axial = midline_signs(plane.x), midline_signs(axial.x)
for signs in (signs_plane, signs_axial):
    assert len(signs) >= 2 and np.all(signs * np.roll(signs, 1) == -1)
energy_plane, energy_axial = plane.fun * scale, axial.fun * scale
assert energy_plane < energy_alt and energy_axial <= energy_plane + 1.0
assert energy_axial < energy_uniform
py_max = np.max(np.abs(MY @ axial.x))

# Sizes of other neglected effects
q_leak = np.pi / (d + 2 * cell)
spacing_leak = np.pi / np.sqrt(q_leak * np.sqrt(delta / g) - q_leak**2)
cross_share = 2 * k**2 * q**2 / (9 * (k**4 + q**4) + 2 * k**2 * q**2)
volume = spacing * d * cell * 1e-27
cost_ev = (energy_co - energy_alt) * volume / e_charge
thermal_ev = k_boltzmann * temperature / e_charge

print(f"film thickness d = {d:.1f} nm; q = pi/d = {q:.4f} 1/nm")
print(f"alpha_x = {ax:.2e}, alpha_z = {az:.2e}, Delta = {delta:.2e} J m/C^2")
print(f"g = {g_si:.1e} J m^3/C^2; beta = {beta:.1e} J m^5/C^4")
print(f"background permittivity = {eps_b:.0f}; lattice step = {cell:.1f} nm")
print(f"softest wave number k = {k:.4f} 1/nm; K^2 = {K2:.4f} 1/nm^2")
print(f"k from numerical search = {search.x:.4f} 1/nm")
print(f"vortex spacing of softest wave, pi/k = {spacing:.2f} nm; full period = {2*spacing:.2f} nm")
print(f"lambda* = {lam:.3e} J m/C^2; lambda(k=0) = {lam_flat:.3e} J m/C^2")
print(f"best lambda of second z-harmonic = {second.fun*1e8:.3e} J m/C^2")
print(f"minimum thickness for a modulated softest mode = {d_mod:.2f} nm")
print(f"minimum thickness for instability to this mode = {d_soft:.2f} nm")
print(f"kurtosis kappa = {kurt:.4f}; psi0 = {psi0:.4f} nC/m")
print(f"peak P_z = {100*k*psi0:.1f} uC/cm^2; peak P_x = {100*q*psi0:.1f} uC/cm^2")
print("circulation of cells 0..3 = "
      + ", ".join(f"{v:+.3f}" for v in circulations) + " nC/m")
for b, w in windings.items():
    print(f"mean b = {b:.1f}: winding number midway between maxima = {w:+d}")
for width, value in kink.items():
    print(f"copied cell, smoothing {width:.3f}: curvature integral = {value:.1f}")
print(f"energy, alternating single wave = {energy_alt/1e6:.2f} MJ/m^3")
print(f"energy, best co-rotating b-family row = {energy_co/1e6:.2f} MJ/m^3")
print(f"  found at b = {b_co:.2f}, k = {k_co:.2f} 1/nm")
print(f"energy, uniform in-plane P = {energy_uniform/1e6:.2f} MJ/m^3")
print(f"stripe depolarization stiffness = {stripe_stiffness:.2e} J m/C^2")
print(f"  ratio to |lambda*| = {stripe_stiffness/abs(lam):.1f}")
print(f"residual longitudinal amplitude, linear = {100*longitudinal:.2f} percent")
print(f"relaxed energy, P_y = 0: {energy_plane/1e6:.2f} MJ/m^3")
print(f"  midline signs of psi: {signs_plane.tolist()}")
print(f"relaxed energy, P_y free: {energy_axial/1e6:.2f} MJ/m^3")
print(f"  midline signs of psi: {signs_axial.tolist()}")
print(f"  largest |P_y| = {100*py_max:.1f} uC/cm^2")
print(f"relaxation cell length = {length:.2f} nm")
print(f"softest-wave spacing with {cell:.1f} nm leakage per side = {spacing_leak:.2f} nm")
print(f"cross-term share of quartic energy = {100*cross_share:.1f} percent")
print(f"co-rotation cost per vortex and lattice step = {cost_ev:.3f} eV")
print(f"thermal energy at {temperature:.0f} K = {thermal_ev:.4f} eV")
print("PASS")
```

It prints:

```
film thickness d = 6.0 nm; q = pi/d = 0.5236 1/nm
alpha_x = -2.50e+08, alpha_z = -6.00e+08, Delta = 3.50e+08 J m/C^2
g = 2.0e-10 J m^3/C^2; beta = 1.2e+09 J m^5/C^4
background permittivity = 10; lattice step = 0.4 nm
softest wave number k = 0.6469 1/nm; K^2 = 0.6927 1/nm^2
k from numerical search = 0.6469 1/nm
vortex spacing of softest wave, pi/k = 4.86 nm; full period = 9.71 nm
lambda* = -3.229e+08 J m/C^2; lambda(k=0) = -1.952e+08 J m/C^2
best lambda of second z-harmonic = -4.588e+07 J m/C^2
minimum thickness for a modulated softest mode = 2.37 nm
minimum thickness for instability to this mode = 2.77 nm
kurtosis kappa = 1.2934; psi0 = 1.0961 nC/m
peak P_z = 70.9 uC/cm^2; peak P_x = 57.4 uC/cm^2
circulation of cells 0..3 = +8.966, -8.966, +8.966, -8.966 nC/m
mean b = 0.5: winding number midway between maxima = +1
mean b = 1.5: winding number midway between maxima = -1
copied cell, smoothing 0.010: curvature integral = 119.3
copied cell, smoothing 0.005: curvature integral = 237.2
energy, alternating single wave = -16.80 MJ/m^3
energy, best co-rotating b-family row = -9.63 MJ/m^3
  found at b = 1.00, k = 0.85 1/nm
energy, uniform in-plane P = -13.02 MJ/m^3
stripe depolarization stiffness = 4.47e+09 J m/C^2
  ratio to |lambda*| = 13.8
residual longitudinal amplitude, linear = 1.51 percent
relaxed energy, P_y = 0: -17.48 MJ/m^3
  midline signs of psi: [-1, 1, -1, 1]
relaxed energy, P_y free: -17.55 MJ/m^3
  midline signs of psi: [-1, 1, -1, 1]
  largest |P_y| = 20.6 uC/cm^2
relaxation cell length = 19.43 nm
softest-wave spacing with 0.4 nm leakage per side = 4.98 nm
cross-term share of quartic energy = 9.2 percent
co-rotation cost per vortex and lattice step = 0.521 eV
thermal energy at 300 K = 0.0259 eV
PASS
```
